**Gate capacitance and electron position in Ga-polar and N-polar GaN HEMTs**

The program tests $\varepsilon/C=\varepsilon t/\varepsilon_\ell+\delta$ with $\delta=\pm X-w+q-r$, where the upper sign is for Ga-polar and the lower for N-polar. Here $C$ is the gate capacitance per area, $t$ the gate-to-interface distance, and $\varepsilon$ and $\varepsilon_\ell$ the permittivities of GaN and of the layer under the gate. $X$ is the centroid distance from the interface, $w$ half the mean separation of two electrons along the growth axis, $q$ the density-of-states length and $r$ the relaxation length. The program asserts that this $\delta$ agrees within 0.001 nm with the value from $d\mu/dn$ of self-consistent Schrödinger–Poisson solutions at neighbouring densities, for both devices at the main density. It also asserts the signs of the shifts, the reversal when the gate is moved to the other side of the same well, and the loss of the N-polar gain over $\varepsilon_\ell/t$ at low density. For a 20 nm layer and $8\times10^{12}$ electrons per cm², the output shows a capacitance 5.3% below $\varepsilon_\ell/t$ for Ga-polar and 5.7% above it for N-polar. In this model, which leaves out exchange, the N-polar shift changes sign at $2.2\times10^{12}$ cm⁻².

## Numerical verification

```python
"""Gate capacitance of a two-dimensional electron gas in GaN, gated through
AlGaN (Ga-polar) or through the GaN channel (N-polar).
Result under test, in GaN-equivalent lengths:
    eps/C = eps*t/eps_layer + delta,   delta = side*X - w + q - r
side = +1 (Ga-polar) or -1 (N-polar); t = gate-to-interface distance;
X = centroid distance from the interface into GaN; w = half the mean distance
between two electrons along the growth axis; q = density-of-states length;
r = relaxation of the cloud.  C itself is found from d(mu)/dn of
Schroedinger-Poisson solutions, without using this formula.
Internal units: nm, eV, electrons per nm^2 (1e12 cm^-2 = 0.01 nm^-2).
"""
import numpy as np
from types import SimpleNamespace
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ellipk

K = sc.e / sc.epsilon_0 * 1e9                       # e/eps0 in V nm
HB = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18        # hbar^2/2m0 in eV nm^2
TEMP = 300.0
KT = sc.k * TEMP / sc.e
EPS_GAN, EPS_ALGAN = 10.4, 10.3
OFFSET = 0.35                                       # conduction-band step, eV
N_POL, N_FAR, N_2D = 0.13, 0.01, 0.08               # nm^-2
PHI_GAN = 0.9                                       # gate barrier to GaN, eV
T_GATE = 20.0
BREAKDOWN = 3.0                                     # rough, MV/cm


def build(side, t_gate, t_far, mass=0.20, h=0.1, n_far=N_FAR):
    """Layer stack; z runs from the gate, hard walls at both ends."""
    count = round((t_gate + t_far) / h)
    k = round(t_gate / h)
    z = h * np.arange(1, count)
    before = np.arange(count) < k                   # intervals on gate side
    in_algan = before if side > 0 else ~before
    eps = np.where(in_algan, EPS_ALGAN, EPS_GAN)
    edge = OFFSET * 0.5 * (in_algan[:-1].astype(float) + in_algan[1:])
    return SimpleNamespace(side=side, t=t_gate, h=h, z=z, k=k, eps=eps,
                           before=before, edge=edge, kin=HB / mass,
                           dos=mass / (2 * np.pi * HB), n_far=n_far,
                           eps_gate=EPS_ALGAN if side > 0 else EPS_GAN)


def displacement(st, sheet):
    """Displacement/e in each interval, by Gauss's law from the far side."""
    beyond = np.append(np.cumsum(sheet[::-1])[::-1], 0.0)
    return st.n_far + beyond - N_POL * st.before


def potential(st, sheet):
    steps = K * displacement(st, sheet) * st.h / st.eps
    return np.cumsum(steps)[:-1] + st.edge


def eigen(st, u, levels=None):
    t0 = st.kin / st.h**2
    off = -t0 * np.ones(len(u) - 1)
    if levels is None:
        return eigh_tridiagonal(2 * t0 + u, off)
    return eigh_tridiagonal(2 * t0 + u, off, select='i',
                            select_range=(0, levels - 1))


def solve(st, n, levels=1):
    """Self-consistent state with n electrons per nm^2 at temperature TEMP."""
    guess = np.exp(-((st.z - st.t - 2 * st.side) / 1.5)**2)
    sheet = n * guess / guess.sum()
    scale = st.dos * KT
    for _ in range(3000):
        u = potential(st, sheet)
        e, psi = eigen(st, u, levels)

        def filling(mu):
            return scale * np.logaddexp(0.0, (mu - e) / KT)
        mu = brentq(lambda m: filling(m).sum() - n, e[0] - 1.5, e[0] + 2.0,
                    xtol=1e-14, rtol=1e-15)
        pops = filling(mu)
        new = psi**2 @ pops
        change = np.max(np.abs(new - sheet))
        if change < 1e-10 * n:
            return SimpleNamespace(mu=mu, e=e, pops=pops, sheet=sheet, u=u)
        sheet = sheet + 0.3 * (new - sheet)
    raise AssertionError("self-consistency not reached")


def measured(st, n, levels=1):
    """delta (nm), eps/C (nm) and centroid drift from neighbouring densities."""
    dn = 0.005 * n
    a, b = solve(st, n - dn, levels), solve(st, n + dn, levels)
    length = EPS_GAN * (b.mu - a.mu) / (2 * dn) / K
    za, zb = (x.sheet @ st.z / x.sheet.sum() for x in (a, b))
    return SimpleNamespace(delta=length - EPS_GAN * st.t / st.eps_gate,
                           length=length, drift=(zb - za) / (2 * dn))


def predicted(st, n):
    """X, w, q, r from one solution; r by linear response."""
    sol = solve(st, n)
    e, psi = eigen(st, sol.u)
    p = psi[:, 0]**2
    s_all = np.cumsum(st.h / st.eps)
    s, s_int = s_all[:-1], s_all[st.k - 1]
    x = st.side * EPS_GAN * (s - s_int)
    X = p @ x
    w = 0.5 * p @ np.abs(x[:, None] - x[None, :]) @ p
    q = EPS_GAN / (K * st.dos) / (1 - np.exp(-n / (st.dos * KT)))
    pair = psi[:, :1] * psi[:, 1:]
    chi = (2 * pair / (e[0] - e[1:])) @ pair.T
    g = K * np.minimum(s[:, None], s[None, :])
    v = g @ p
    total = np.linalg.solve(np.eye(len(p)) - n * g @ chi, v)
    r = EPS_GAN / K * (p @ (v - total))
    return SimpleNamespace(X=X, w=w, q=q, r=r, sol=sol, p=p, gap=e[1] - e[0],
                           delta=st.side * X - w + q - r,
                           leak=p[x < 0].sum())


def cap(length):                                    # nF/cm^2
    return sc.epsilon_0 * EPS_GAN / (length * 1e-9) * 1e5


def log_tunnel(st, sol):
    """log10 of the WKB transmission at the Fermi level, channel to gate."""
    height = sol.u - sol.mu
    stop = np.argmax(height < 0)
    kappa = np.sqrt(height[:stop] / st.kin)
    return -2 * st.h * kappa.sum() / np.log(10)


def peak_field(st, sol):                            # MV/cm
    return 10 * np.max(np.abs(K * displacement(st, sol.sheet) / st.eps))


print(f"temperature {TEMP:.0f} K; mass 0.20 m0; gate to interface {T_GATE:.0f} nm")
print(f"relative permittivity GaN {EPS_GAN}, AlGaN {EPS_ALGAN}; "
      f"band step {OFFSET} eV")
print(f"densities (1e12 cm^-2): electrons {N_2D*100:.1f}, "
      f"polarization {N_POL*100:.1f}, far side {N_FAR*100:.1f}")
print(f"gate barrier to GaN {PHI_GAN} eV, to AlGaN {PHI_GAN+OFFSET:.2f} eV")

stacks = {"Ga-polar": build(+1, T_GATE, 40.0),
          "N-polar": build(-1, T_GATE, 20.0)}
results = {}
for name, st in stacks.items():
    m, f = measured(st, N_2D), predicted(st, N_2D)
    results[name] = (m, f)
    assert abs(m.delta - f.delta) < 1e-3            # finite-difference error
    assert f.r > 0 and m.drift < 0                  # cloud moves to the gate
    assert m.delta * st.side > 0                    # sign of the total shift
    assert st.side * (f.delta - f.q) > 0            # sign of electrostatics
    c0 = sc.epsilon_0 * st.eps_gate / (st.t * 1e-9) * 1e5
    c = cap(m.length)
    assert (c < c0) == (st.side > 0)
    print(f"{name}: X {f.X:.3f}, w {f.w:.3f}, q {f.q:.3f}, r {f.r:.3f} nm")
    print(f"  delta from formula {f.delta:.4f} nm, from d(mu)/dn {m.delta:.4f} nm")
    print(f"  common part -w+q-r {-f.w+f.q-f.r:.3f} nm")
    print(f"  C0 {c0:.1f}, C {c:.1f} nF/cm^2, change {100*(c/c0-1):.1f} %")
    simple = cap(EPS_GAN * st.t / st.eps_gate + st.side * f.X)
    print(f"  C from centroid alone {simple:.1f} nF/cm^2")
    print(f"  centroid drift from gate {m.drift*0.01:.4f} nm per 1e12 cm^-2")
    print(f"  EF-E1 {f.sol.mu-f.sol.e[0]:.3f} eV, E2-E1 {f.gap:.3f} eV, "
          f"gate bias {f.sol.mu+PHI_GAN:.2f} V")
    print(f"  electrons inside AlGaN {100*f.leak:.1f} %")

# The same well and density profile, with the gate moved to the GaN side.
mirror = build(-1, 40.0, T_GATE, n_far=N_POL - N_FAR - N_2D)
mm, fm = measured(mirror, N_2D), predicted(mirror, N_2D)
mg, fg = results["Ga-polar"]
assert np.max(np.abs(fm.p[::-1] - fg.p)) < 1e-7
assert abs(mm.delta - fm.delta) < 1e-3
assert mm.delta < 0 < mg.delta
print(f"same well, one subband: delta {mg.delta:.3f} nm gated through AlGaN, "
      f"{mm.delta:.3f} nm through GaN")
print(f"  half difference {(mg.delta-mm.delta)/2:.3f} nm, centroid {fg.X:.3f} nm, "
      f"r {fg.r:.3f} and {fm.r:.3f} nm")

# Near pinch-off the density-of-states length wins in the N-polar device.
npol = stacks["N-polar"]
low = 0.002
ml, fl = measured(npol, low), predicted(npol, low)
assert ml.delta > 0 and abs(ml.delta - fl.delta) < 2e-3
cross = np.exp(brentq(lambda y: measured(npol, np.exp(y)).delta,
                      np.log(low), np.log(N_2D), xtol=1e-3))
print(f"N-polar at {low*100:.1f}e12 cm^-2: q {fl.q:.2f} nm, "
      f"X+w+r {fl.X+fl.w+fl.r:.2f} nm, delta {ml.delta:.2f} nm")
print(f"N-polar gain over eps/t vanishes below {cross*100:.2f}e12 cm^-2")

# Thinner channel: the same shift is a larger share of the distance.
thin = measured(build(-1, 12.0, 20.0), N_2D)
assert abs(thin.delta - results["N-polar"][0].delta) < 0.05
print(f"N-polar, 12 nm channel: delta {thin.delta:.3f} nm, "
      f"C/C0 - 1 = {100*(12.0/thin.length-1):.1f} %")

# Grid check.
fine = measured(build(-1, T_GATE, 20.0, h=0.05), N_2D)
grid_error = abs(fine.delta - results["N-polar"][0].delta)
assert grid_error < 0.01
print(f"change of delta on halving the grid step {grid_error:.4f} nm")

# Sizes of neglected effects.
for name, st in stacks.items():
    many = measured(st, N_2D, levels=8)
    pops = solve(st, N_2D, levels=8).pops
    assert many.delta * st.side > 0
    heavy = measured(build(st.side, T_GATE, 40.0 if st.side > 0 else 20.0,
                           mass=0.22), N_2D)
    sol = results[name][1].sol
    print(f"{name}, 8 subbands: delta {many.delta:.3f} nm, "
          f"C {cap(many.length):.1f} nF/cm^2, "
          f"upper subbands {100*pops[1:].sum()/N_2D:.1f} %")
    print(f"  mass 0.22 m0: delta {heavy.delta:.3f} nm")
    print(f"  log10 WKB transmission to gate {log_tunnel(st, sol):.1f}; "
          f"peak field {peak_field(st, sol):.2f} MV/cm")
    assert peak_field(st, sol) < BREAKDOWN
print(f"rough breakdown field of GaN {BREAKDOWN:.0f} MV/cm")

# Exchange of an ideal 2D gas at zero temperature, as a length.
disc = quad(lambda y: 4 * y * ellipk(4 * y / (1 + y)**2) / (1 + y), 0, 1)[0]


def mu_exchange(n):
    return -K * np.sqrt(2 * np.pi * n) * disc / (2 * EPS_GAN * (2 * np.pi)**2)


dn = 1e-4 * N_2D
ex = EPS_GAN / K * (mu_exchange(N_2D + dn) - mu_exchange(N_2D - dn)) / (2 * dn)
assert abs(ex + 1 / (2 * np.pi * np.sqrt(2 * np.pi * N_2D))) < 1e-5
print(f"exchange shift of delta, ideal 2D limit {ex:.3f} nm")
print("all good")
```

It prints:

```
temperature 300 K; mass 0.20 m0; gate to interface 20 nm
relative permittivity GaN 10.4, AlGaN 10.3; band step 0.35 eV
densities (1e12 cm^-2): electrons 8.0, polarization 13.0, far side 1.0
gate barrier to GaN 0.9 eV, to AlGaN 1.25 eV
Ga-polar: X 1.385, w 0.655, q 0.705, r 0.310 nm
  delta from formula 1.1247 nm, from d(mu)/dn 1.1247 nm
  common part -w+q-r -0.260 nm
  C0 456.0, C 431.9 nF/cm^2, change -5.3 %
  C from centroid alone 426.7 nF/cm^2
  centroid drift from gate -0.0863 nm per 1e12 cm^-2
  EF-E1 0.095 eV, E2-E1 0.104 eV, gate bias -0.20 V
  electrons inside AlGaN 8.3 %
N-polar: X 0.860, w 0.561, q 0.705, r 0.368 nm
  delta from formula -1.0832 nm, from d(mu)/dn -1.0832 nm
  common part -w+q-r -0.223 nm
  C0 460.4, C 486.8 nF/cm^2, change 5.7 %
  C from centroid alone 481.1 nF/cm^2
  centroid drift from gate -0.0756 nm per 1e12 cm^-2
  EF-E1 0.095 eV, E2-E1 0.172 eV, gate bias -0.28 V
  electrons inside AlGaN 15.9 %
same well, one subband: delta 1.125 nm gated through AlGaN, -2.202 nm through GaN
  half difference 1.663 nm, centroid 1.385 nm, r 0.310 and 0.868 nm
N-polar at 0.2e12 cm^-2: q 7.78 nm, X+w+r 0.90 nm, delta 6.88 nm
N-polar gain over eps/t vanishes below 2.21e12 cm^-2
N-polar, 12 nm channel: delta -1.083 nm, C/C0 - 1 = 9.9 %
change of delta on halving the grid step 0.0002 nm
Ga-polar, 8 subbands: delta 1.048 nm, C 433.5 nF/cm^2, upper subbands 8.3 %
  mass 0.22 m0: delta 1.075 nm
  log10 WKB transmission to gate -32.7; peak field 1.42 MV/cm
N-polar, 8 subbands: delta -1.226 nm, C 490.5 nF/cm^2, upper subbands 1.5 %
  mass 0.22 m0: delta -1.098 nm
  log10 WKB transmission to gate -24.3; peak field 1.83 MV/cm
rough breakdown field of GaN 3 MV/cm
exchange shift of delta, ideal 2D limit -0.224 nm
all good
```
